# Gate-Bias Onset of Valence-Electron Tunnelling from Silicon

A metal gate and two dielectric layers cover uniformly p-doped silicon. Source, drain and body are grounded. When a positive gate bias lowers the gate's energy levels far enough, electrons in the silicon valence band face empty gate states at their own energy and can tunnel out, leaving holes behind. The problem is to find the bias at which this begins.

The algebra uses atomic units, in which the electron has charge $-1$. A potential and the corresponding electron energy then have the same magnitude. Energies are measured from the substrate Fermi level. The symbols are:

- $V_G$, the gate bias, and $V_{ox}$, the total potential drop across the dielectric, positive when the gate side is at higher potential;
- $\psi(x)$, the potential at depth $x$ in the silicon relative to its neutral bulk, with $\psi_s=\psi(0)$;
- $\phi_p$, the bulk Fermi level minus the bulk valence edge;
- $\chi$ and $E_g$, the silicon affinity and gap, with $I=\chi+E_g$;
- $\Phi_g$, the effective gate work function, which includes interface dipoles;
- $\Delta\ge0$, the height of the lowest available empty gate continuum above the gate Fermi level. An ordinary metal has $\Delta=0$.

The interface is uniform, the dielectric has no traps, and any screening length in the gate is absorbed into the dielectric thickness.

## (a) Level alignment

**Find the condition for onset, first in terms of $V_G$ and $\psi_s$, then in terms of the oxide drop.**

**Solution.** The bulk valence edge is at $-\phi_p$. A potential $\psi_s$ lowers electron energies by $\psi_s$, so at the silicon surface

$$E_V(0)=-\phi_p-\psi_s .$$

The gate Fermi level is at $-V_G$, and the available continuum starts at $-V_G+\Delta$. The energy window for elastic tunnelling is the difference

$$W=E_V(0)-(-V_G+\Delta)=V_G-\phi_p-\psi_s-\Delta .$$

Semiclassically, valence electrons reach the surface with energies up to $E_V(0)$. The window opens at $W=0$. Denoting values at onset by a star,

$$V_G^*=\phi_p+\psi_s^*+\Delta .$$

Two conditions are implied. The valence states must be filled, which requires $\phi_p+\psi_s^*$ to be many thermal energies. Also, an electron at the valence maximum has zero momentum parallel to the interface. If that momentum is conserved, the gate continuum must have states near zero parallel momentum.

The second form follows from the local vacuum level, which lies $I$ above the valence edge at the silicon surface and $\Phi_g$ above the gate Fermi level at the gate surface. The fall between them is the oxide drop:

$$V_{ox}=(I-\phi_p-\psi_s)-(-V_G+\Phi_g).$$

Rearranged, this is the potential balance

$$V_G=\Phi_g-I+\phi_p+\psi_s+V_{ox}.$$

Inserting it into $W$ cancels both $\phi_p$ and $\psi_s$:

$$W=V_{ox}-(I-\Phi_g+\Delta),\qquad V_{ox}^*=I-\Phi_g+\Delta .$$

In this model the oxide drop at onset is a property of the band alignment. It contains neither doping, thickness nor fixed charge. For a metal with its Fermi level at the silicon conduction edge, $\Phi_g=\chi$ and the required drop is $E_g$. For one at the valence edge, $\Phi_g=I$ and it is zero.

## (b) From oxide drop to silicon charge

**Layer 1 touches the silicon and layer 2 touches the gate. Their thicknesses are $t_j$ and permittivities $\varepsilon_j$. Sheet charges $\sigma_f$ and $\sigma_i$ lie at the silicon surface and between the layers. Find the silicon charge per area, $-q_s$, at onset.**

**Solution.** The whole structure is neutral, so the gate charge is

$$\sigma_g=q_s-\sigma_f-\sigma_i .$$

Count the field as positive from gate to silicon. Gauss's law gives $F_2=4\pi\sigma_g/\varepsilon_2$. Crossing the sheet $\sigma_i$ adds its charge, so $F_1=4\pi(\sigma_g+\sigma_i)/\varepsilon_1=4\pi(q_s-\sigma_f)/\varepsilon_1$.

With $a_j=4\pi t_j/\varepsilon_j$ and $A=a_1+a_2$, the total drop is

$$V_{ox}=F_1t_1+F_2t_2=a_1(q_s-\sigma_f)+a_2(q_s-\sigma_f-\sigma_i)=A(q_s-\sigma_f)-a_2\sigma_i .$$

Setting $V_{ox}=V_{ox}^*$ and solving,

$$q_s^*=\frac{V_{ox}^*+A\sigma_f+a_2\sigma_i}{A}.$$

The rest of the derivation takes $q_s^*>0$, meaning that the silicon is depleted or inverted.

## (c) From silicon charge to surface potential

**Relate $q_s$ to $\psi_s$ for Fermi–Dirac carriers, and show that the relation can be inverted.**

**Solution.** Let $\theta$ be the thermal energy and $N_A$ the density of ionized acceptors. Define

$$\mathcal F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty\frac{t^j\,dt}{1+e^{t-\eta}},\qquad \frac{d\mathcal F_{3/2}}{d\eta}=\mathcal F_{1/2}.$$

The carrier densities are

$$n=N_c\mathcal F_{1/2}\!\left(\frac{\psi+\phi_p-E_g}{\theta}\right),\qquad p=N_v\mathcal F_{1/2}\!\left(-\frac{\psi+\phi_p}{\theta}\right),$$

with $N_{c,v}=2(m_{n,p}\theta/2\pi)^{3/2}$ and density-of-states masses $m_n,m_p$. Bulk neutrality, $p-n=N_A$ at $\psi=0$, fixes $\phi_p$.

Let $P_n=N_c\theta\mathcal F_{3/2}$ and $P_p=N_v\theta\mathcal F_{3/2}$, with the same arguments as $n$ and $p$. These are the carrier pressures. The factor $\theta$ cancels the $1/\theta$ from differentiating the argument, so

$$\frac{dP_n}{d\psi}=n,\qquad \frac{dP_p}{d\psi}=-p .$$

Poisson's equation is $\varepsilon_s\psi''=-4\pi(p-n-N_A)$. Multiplying by $\psi'$ turns both sides into total derivatives:

$$\frac{\varepsilon_s}{8\pi}\frac{d(\psi'^2)}{dx}=(n-p+N_A)\psi'=\frac{d}{dx}(P_n+P_p+N_A\psi).$$

Define

$$\Pi(\psi)=\big[P_n+P_p+N_A\psi\big]_0^\psi .$$

Both $\psi$ and $\psi'$ vanish deep in the bulk. Integration from there to the surface gives $\varepsilon_s\psi'(0)^2/(8\pi)=\Pi(\psi_s)$. Gauss's law gives $-\psi'(0)=4\pi q_s/\varepsilon_s$. Therefore

$$q_s^2=\frac{\varepsilon_s^2}{16\pi^2}\,\frac{8\pi}{\varepsilon_s}\Pi(\psi_s)=\frac{\varepsilon_s}{2\pi}\Pi(\psi_s).$$

The derivative $\Pi'=n-p+N_A$ is zero in the neutral bulk. As $\psi$ rises, $n$ grows and $p$ falls, so $\Pi'>0$ for every $\psi>0$. Thus $q_s$ rises steadily from zero, and each positive $q_s^*$ gives one positive $\psi_s^*$. The onset bias is then $V_G^*=\phi_p+\psi_s^*+\Delta$.

The depletion limit can be written explicitly. If electrons are negligible, surface holes are absent and bulk holes are nondegenerate, then $P_p(0)=N_A\theta$ and $\Pi\simeq N_A(\psi_s-\theta)$. Hence

$$\psi_s^*\simeq\theta+\frac{2\pi q_s^{*2}}{\varepsilon_sN_A}.$$

This expression fails once inversion electrons carry appreciable charge, as they do in the example below.

## (d) How the onset responds to bias, charge and doping

**Find $dW/dV_G$. Then decide how positive charge between the layers and heavier doping move the onset.**

**Solution.** Differentiating $q_s^2=\varepsilon_s\Pi/(2\pi)$ gives the silicon capacitance

$$C_s=\frac{dq_s}{d\psi_s}=\frac{\varepsilon_s(n-p+N_A)}{4\pi q_s},$$

with densities taken at the surface. At fixed dielectric charge, the potential balance gives $dV_G/d\psi_s=1+AC_s$. Since $W=V_G-\phi_p-\psi_s-\Delta$,

$$\frac{dW}{dV_G}=1-\frac1{1+AC_s}=\frac{C_s}{C_s+1/A}.$$

This lies between 0 and 1, so the window opens once as the bias rises through depletion and inversion.

Now add a small charge $\delta\sigma_i$. The required $V_{ox}^*$ stays fixed, while part (b) gives $\delta q_s^*=a_2\delta\sigma_i/A$. Therefore

$$\delta V_G^*=\delta\psi_s^*=\frac{a_2}{AC_s}\,\delta\sigma_i .$$

Positive charge raises the onset bias. It does the opposite to the flat-band voltage: setting $q_s=\psi_s=0$ in the potential balance gives

$$V_{FB}=\Phi_g-I+\phi_p-A\sigma_f-a_2\sigma_i .$$

The positive sheet supports part of the silicon charge without adding to the drop in layer 2. More silicon charge, and hence more band bending, is then needed to reach the same total drop.

For doping, hold the stack and gate fixed, so that $q_s^*$ is fixed. In inversion, with nondegenerate bulk holes and negligible minority terms, the first integral reads

$$P_n(\psi_s^*)\simeq\frac{2\pi q_s^{*2}}{\varepsilon_s}-N_A(\psi_s^*-\theta).$$

More acceptors supply more of the fixed charge, leaving a smaller electron pressure. That pressure depends on $\psi_s+\phi_p=V_G^*-\Delta$, so the onset bias falls with doping.

## (e) Growth of the current above onset

**Take $\Delta=0$, a parabolic valence band of mass $m$ and a constant transmission $\mathcal T$. Find the tunnelling current density near onset.**

**Solution.** A state at depth $w=(k_\parallel^2+k_z^2)/(2m)$ below the surface valence edge approaches the oxide at speed $k_z/m$. With two spins and one direction of approach,

$$J=\frac{2\mathcal T}{(2\pi)^3}\int d^2k_\parallel\int_0^\infty dk_z\,\frac{k_z}{m}\,g(w),$$

where $g$ is the probability that the gate state is empty. The electron lies $W-w$ above the gate Fermi level, so $g=1/(1+e^{(w-W)/\theta})$. The valence states are full, so the net occupation factor is also $g$.

Write $w=w_\parallel+w_z$. Then $d^2k_\parallel=2\pi m\,dw_\parallel$ and $(k_z/m)\,dk_z=dw_z$. At fixed $w$, integrating over $w_\parallel$ from 0 to $w$ supplies a factor $w$:

$$J=\frac{m\mathcal T}{2\pi^2}\int_0^\infty\frac{w\,dw}{1+e^{(w-W)/\theta}}=\frac{m\mathcal T\theta^2}{2\pi^2}\mathcal F_1\!\left(\frac W\theta\right).$$

In the cold limit with $W>0$, the integral is $W^2/2$ and

$$J=\frac{m\mathcal T W^2}{4\pi^2}.$$

The current therefore starts smoothly. At finite temperature it is already nonzero at $W=0$, where

$$\mathcal F_1(0)=\sum_{r=1}^{\infty}\frac{(-1)^{r+1}}{r^2}=\frac{\pi^2}{12}.$$

The cold current is the same for a window satisfying $W_\theta^2/2=\pi^2\theta^2/12$, or $W_\theta=\pi\theta/\sqrt6$.

The quadratic power depends on constant $\mathcal T$. If matching at the surface instead makes $\mathcal T\propto\sqrt{w_z}$, the cold integral becomes $\int_0^W(W-w_z)\sqrt{w_z}\,dw_z=4W^{5/2}/15$. The threshold position is unchanged, but the growth law is different.

## (f) A high-k device

**Evaluate the onset at 300 K for 0.8 nm SiO$_2$ next to silicon, 2.0 nm HfO$_2$ next to the gate, and $N_A=10^{18}$ cm$^{-3}$. Use $\chi=4.05$ eV, $E_g=1.12$ eV, $\Phi_g=4.20$ eV, $\Delta=0$ and no dielectric charge. The permittivities of Si, SiO$_2$ and HfO$_2$ are 11.7, 3.9 and 20; $m_n=1.08$ and $m_p=0.81$. These are rough typical values.**

**Solution.** The alignment gives

$$V_{ox}^*=4.05+1.12-4.20=0.97\ \text{V}.$$

The equivalent SiO$_2$ thickness is $0.8+2.0(3.9/20)=1.19$ nm. The SiO$_2$ field is therefore $0.97/1.19=0.815$ V/nm, or 8.15 MV/cm. Continuity of displacement makes the HfO$_2$ field smaller by $3.9/20$, giving 1.59 MV/cm. The silicon charge magnitude is 2.815 µC/cm$^2$.

Neutrality gives $\phi_p=0.0746$ eV, and inversion of the first integral gives $\psi_s^*=1.201$ V. Thus

$$V_G^*=0.0746+1.201\simeq1.275\ \text{V}.$$

In atomic units the oxide drop and gate bias are 0.03565 and 0.0469 hartree/$e$. A direct numerical solution of Poisson's equation through the stack, made without the first integral, gives the same bias: 1.2754 V by both routes.

The window opens at 0.868 eV per volt of gate bias. Adding $+5\times10^{12}$ elementary charges per cm$^2$ between the layers shifts the flat-band voltage by $-0.090$ V but raises the onset to 1.289 V. The linear result of part (d) predicts a rise of $0.0905(1/0.8682-1)=0.0137$ V, close to the calculated 0.0135 V. With the stack and gate fixed, the onset falls from 1.279 V at $10^{17}$ cm$^{-3}$ to 1.259 V at $5\times10^{18}$ cm$^{-3}$.

A second case tests a nonzero continuum edge. The layers are unchanged, with $N_A=5\times10^{17}$ cm$^{-3}$, $\Phi_g=4.45$ eV and $\Delta=0.15$ eV. The sheet charges are $+2\times10^{12}$ at the silicon surface and $-3\times10^{12}$ between the layers, in elementary charges per cm$^2$. The required oxide drop is $5.17-4.45+0.15=0.87$ V. The derived and direct numerical onsets are both 1.4206 V.

## (g) How sharp and how reliable is this onset?

**Size the main corrections for the first device, and compare the model with a real transistor.**

**Solution.** The largest correction to $\psi_s^*$ sized here is quantum confinement of the inversion electrons. Integrating Poisson's equation by parts gives

$$\psi_s=\int_0^\infty x\psi''\,dx=\frac{4\pi}{\varepsilon_s}\int_0^\infty x(n-p+N_A)\,dx .$$

At fixed total charge, a deeper charge distribution therefore needs a larger surface potential. A Schrödinger–Poisson calculation with a hard wall at the oxide moves the onset to 1.49 V, a rise of 0.217 V. A hard wall overstates the rise, because the electron wave functions penetrate a finite barrier; for a 3.1 eV barrier of mass 0.5 the rise is nearer 0.18 V. The required oxide drop remains 0.97 V. Confinement also lowers the silicon capacitance, so the window opens more slowly, and charge between the layers shifts the onset more, than the semiclassical values in part (f) indicate. The surface field in silicon is $8.15(3.9/11.7)=2.72$ MV/cm, or 0.272 V/nm, so the mean depth of the silicon charge has increased by about $0.217/0.272=0.80$ nm.

The valence edge also bends upward away from the surface. Electrons there can have energies above $E_V(0)$ and reach the oxide by first tunnelling through the silicon gap. For an energy $\delta$ above $E_V(0)$, the WKB factor is

$$\exp\left[-2\int\sqrt{2m_l\big(\delta-\psi_s+\psi(x)\big)}\,dx\right],$$

with the integral taken where the square root is real. For a light-hole mass $m_l=0.20$ and the confined potential, the factor is $1/e$ at $\delta=0.19$ eV. Dividing by the semiclassical opening rate gives about 0.22 V of gate bias. Two corrections act in opposite directions and nearly cancel: confinement slows the opening, while the weaker field at the lower bias shrinks $\delta$, roughly as the field to the power $2/3$. This estimates a tail below threshold. It does not cancel the confinement shift, which moves the threshold itself.

Other effects are smaller here:

- The thermal window $W_\theta$ is 0.033 eV.
- Replacing Fermi–Dirac by Boltzmann statistics would lower the semiclassical onset to 1.209 V, an error of $-0.066$ V.
- At 398 K, with an assumed gap of 1.09 eV and fixed affinity, the semiclassical onset is 1.233 V.

Constant transmission has a limited range. In a one-band barrier model with rough conduction-band offsets of 3.1 and 1.5 eV and barrier masses of 0.50 and 0.17 in SiO$_2$ and HfO$_2$, transmission at the valence edge changes by a factor $e$ over 0.20 eV. The growth law of part (e) needs a window well below this energy, and conserved parallel momentum makes the limit stricter because it raises the barrier. The quadratic cold law also needs a window well above the thermal energy of 0.026 eV, so at 300 K it has little or no clean range in this model. A two-band barrier makes the transmission vary more slowly with energy, but the valence tail still smears the onset over about 0.2 eV.

In the same one-band barrier model, take a velocity of 0.3 atomic units outside the barrier at both energies. An electron at the surface conduction edge is then about 750 times as likely to pass as one at the valence edge, and the ratio depends on the assumed velocity. WKB exponents alone give a ratio of about 500. The valence edge lies deep in the insulator gaps, where a two-band description gives slower decay, which lowers the ratio strongly. Confinement acts the other way: the inversion electrons lie about 0.3 eV above the surface conduction edge and pass more easily than an electron at that edge. These are also transmission ratios, not current ratios. They suggest how conduction electrons can hide the valence onset in the total gate current, but do not give the size of the effect. The holes left by valence electrons are driven into the body by the surface field, so the substrate current can be a more selective signal if other sources of holes are small.

The example lies in the regime of an n-channel high-k transistor with an equivalent oxide thickness near 1 nm, for which a supply near 1 V is a rough typical value. The calculated threshold lies above that supply, although the valence tail means that tunnelling need not vanish there. Among the effects sized here, the neglect of electron confinement changes the computed threshold most, by about 0.2 V. Traps and lateral nonuniformity can open further paths and are not sized here. The fields at onset are 54% and 32% of rough breakdown values of 15 MV/cm for thin SiO$_2$ and 5 MV/cm for HfO$_2$. These ratios do not establish a safe lifetime under continuous bias. The numerical output lists the main values used; the program contains the rest, including the electron masses used for confinement.

## Calculated quantities

```
INPUTS (rough typical values)
Silicon affinity: 4.05 eV
Silicon gap: 1.12 eV
Gate work function: 4.2 eV
Acceptor density: 1e+18 cm^-3
Temperature: 300 K
SiO2 thickness: 0.8 nm
HfO2 thickness: 2 nm
Permittivities Si, SiO2, HfO2: 11.7, 3.9, 20.0
DOS masses n, p: 1.08, 0.81 electron masses
ONSET
Equivalent SiO2 thickness: 1.19 nm
Bulk Fermi level above valence edge: 0.07464 eV
Oxide drop at onset: 0.97 V
Oxide drop, converted: 0.03565 hartree/e
Silicon charge magnitude: 2.815 uC/cm2
Surface potential at onset: 1.201 V
Gate bias at onset: 1.2754 V
Gate bias, converted: 0.04687 hartree/e
Gate bias from full Poisson: 1.2754 V
Window opening dW/dV_G: 0.8682 eV/V
Same slope from full Poisson: 0.8682 eV/V
Onset with +5e12 cm^-2 between layers: 1.2889 V
Flat-band shift from that charge: -0.09048 V
Onset for acceptor density 1e+17 cm^-3: 1.2786 V
Onset for acceptor density 5e+18 cm^-3: 1.2593 V
Second test case, derived onset: 1.4206 V
Second test case, Poisson onset: 1.4206 V
LIMITS AND NEGLECTED EFFECTS
Boltzmann onset: 1.209 V
Onset with electron confinement: 1.493 V
Confinement shift: 0.217 V
Light-hole mass for tail: 0.2 electron masses
Valence tail at WKB factor 1/e: 0.193 eV
Approximate early gate bias from tail: 0.222 V
Thermal equivalent window: 0.0332 eV
Gap assumed at 398 K: 1.09 eV
Onset at 398 K: 1.233 V
SiO2 field at onset: 8.151 MV/cm
HfO2 field at onset: 1.589 MV/cm
Rough breakdown SiO2, HfO2: 15.0, 5.0 MV/cm
SiO2 field / rough breakdown: 0.543
HfO2 field / rough breakdown: 0.318
Barrier offsets SiO2, HfO2: 3.10, 1.50 eV
Barrier masses SiO2, HfO2: 0.5, 0.17 electron masses
Energy for e-fold transmission change: 0.202 eV
Conduction/valence transmission ratio: 745
Same ratio from WKB: 468
```
